**The quadratic surface behind finite termination of conjugate gradients**

Let E(R) be an energy with a minimum at R*, where the Hessian H is symmetric and positive definite. Write g for the gradient, e = R − R* for the error and |e|_H = √(e·He) for the energy norm. Conjugate gradients (CG) starts from R₀ along d₀ = −g₀, and every line search goes to the exact minimum on its line. The premise examined here is that E is quadratic, E = E* + ½ e·He.

**The result on a quadratic surface**

For a constant H, the CG theorem states that the search directions satisfy dᵢ·Hdⱼ = 0 for i ≠ j and that the first n of them span the Krylov space of g₀, that is, the span of g₀, Hg₀, …, Hⁿ⁻¹g₀. A step αₙdₙ changes the gradient by αₙHdₙ, so for i < n

dᵢ·gₙ₊₁ = dᵢ·gₙ + αₙ dᵢ·Hdₙ = dᵢ·gₙ = 0.

A new line search thus leaves the earlier ones intact, and Rₙ minimises E over R₀ plus the Krylov space. Since g₀ = He₀, the error is eₙ = p(H)e₀, where p is the polynomial of degree at most n with p(0) = 1 that makes |eₙ|_H smallest.

Two choices of a trial polynomial give the two parts of the result.

1. Let g₀ overlap eigenvectors of m distinct eigenvalues λ₁, …, λₘ. The product of the factors (1 − λ/λᵢ) vanishes on all of them, so CG terminates in at most m steps.

2. Let κ = λmax/λmin > 1, and let Cₙ be the Chebyshev polynomial of the first kind. The polynomial Cₙ((λmax + λmin − 2λ)/(λmax − λmin))/Cₙ((κ+1)/(κ−1)) equals 1 at λ = 0, and between λmin and λmax its magnitude is at most 1/Cₙ((κ+1)/(κ−1)). With q = (√κ − 1)/(√κ + 1), the denominator is Cₙ((κ+1)/(κ−1)) = ½(q⁻ⁿ + qⁿ) ≥ ½q⁻ⁿ. Hence

|eₙ|_H ≤ 2qⁿ |e₀|_H.

**Where the premise enters**

The step dᵢ·Hdₙ = 0 uses one and the same H on every line. Let the Hessian now depend on R, and take two degrees of freedom. Let s₀ = R₁ − R₀ and s₁ = R₂ − R₁ be the two steps, and let H̄₀ and H̄₁ be the Hessian averaged uniformly along each of them. Then g₁ − g₀ = H̄₀s₀ and g₂ − g₁ = H̄₁s₁ hold without approximation.

The second direction is d₁ = −g₁ + βd₀ with β = g₁·g₁/g₀·g₀. The first line search gives g₁·g₀ = 0, and therefore

d₁·(g₁ − g₀) = −g₁·g₁ + β g₀·g₀ = 0.

So s₁·H̄₀s₀ = 0: the second step is conjugate to the first with respect to the Hessian averaged over the first. The gradient after the second step obeys s₁·g₂ = 0 from its own line search, and

s₀·g₂ = s₀·g₁ + s₀·H̄₁s₁ = s₀·(H̄₁ − H̄₀)s₁.

On a quadratic surface the right side is zero, g₂ is orthogonal to two independent directions, and the search has ended. On any other surface the change of the mean Hessian between the two lines decides what is left.

**The first correction**

Let T(a,b,c) be the third derivative of E at R*, contracted with three vectors. Shrink e₀ at fixed direction, with both modes displaced and κ > 1. To first order in the displacement, the Hessian is H + T(e,·,·), and its mean over a step is its value at the midpoint. The midpoints of the two steps differ by ½(R₂ − R₀) = ½(s₀ + s₁), so

s₀·g₂ = ½[T(s₀,s₀,s₁) + T(s₀,s₁,s₁)]

to third order in |e₀|. At this order s₀ and s₁ may be replaced by the steps on the quadratic surface, for which s₀·Hs₁ = 0 and s₀ + s₁ = −e₀. Fourth derivatives of E change the mean Hessians at second order and enter s₀·g₂ at fourth order.

To leading order g₂ = He₂. The condition s₁·He₂ = 0 then makes e₂ parallel to s₀, and

e₂ = s₀ [T(s₀,s₀,s₁) + T(s₀,s₁,s₁)] / (2 s₀·Hs₀).

This is the first correction to termination in two steps. It is of second order in the initial displacement, and the energy left over, ½|e₂|_H², is of fourth order.

**Size for H₂O in C₂v symmetry**

Take a model H₂O molecule of an oxidising process gas. In C₂v symmetry both bonds have the length b₀ + u and the angle is θ* + v/b₀, where b₀ and θ* are the values at the minimum. The two active coordinates u and v are lengths, and the gradient is taken with respect to (u, v) with the Euclidean scalar product. The model energy is

E = 2D(1 − exp(−au))² + ½K_b v²,

with an assumed bond depth D = 5 eV, an assumed range parameter a = 2 Å⁻¹ and an assumed bending constant K_b = 5 eV/Å². Differentiation at the minimum gives the stretching constant K_s = 4Da² = 80 eV/Å², so that κ = K_s/K_b = 16. The one third derivative that is not zero is T_uuu = −12Da³ = −3aK_s.

Start at u₀ = 0.01 Å and v₀ = κu₀ = 0.160 Å, where the two components of the harmonic gradient He₀ are equal. The first step on the quadratic surface has the length factor α₀ = 2/(K_s + K_b), which gives

s₀ = −[2κ/(κ+1)] u₀ (1, 1),
s₁ = [(κ−1)/(κ+1)] u₀ (1, −κ).

Their sum is −u₀(1, κ) = −e₀, as required. With s₀·Hs₀ = 4κK_s u₀²/(κ+1), the correction becomes

e₂ = (3/2) a u₀² [κ(κ−1)/(κ+1)²] (1, 1).

Dividing its energy norm by |e₀|_H = u₀√(K_s(κ+1)) gives

|e₂|_H/|e₀|_H = (3/2) a u₀ √κ (κ−1)/(κ+1)².

The numbers for the model are:

• error left in each coordinate: 2.49 × 10⁻⁴ Å
• relative error in the energy norm: 0.623 percent
• harmonic energy at the start: 68 meV
• harmonic energy after two steps: 0.00264 meV
• Chebyshev bound on the relative error at n = 2: 72 percent

Two CG steps carried out numerically on the full model energy, with both line minima solved for, leave a relative error of 0.622 percent. This agrees with the leading correction to within one percent of its value.

The two parts of the result therefore fare differently in this model. The error after two steps stays below the Chebyshev bound, while termination in two steps is lost. The larger component of the remaining gradient is K_s e₂,u = 0.0199 eV/Å in leading order. If the search is to stop once both components are below 0.01 eV/Å, a third step is needed.

At fixed ratio v₀/u₀ = κ the remaining gradient scales as u₀². In leading order, two steps meet the same criterion when u₀ is below

u_c = (κ+1) √(2f/[3aK_s κ(κ−1)]) = 0.00708 Å,

where f is the gradient threshold. Finite termination thus survives as a statement about a tolerance: two steps suffice for two modes when the start is close enough for the change of the Hessian between the two lines to leave a gradient below f.